# Multicomponent Pourbaix diagrams from half-space intersections, certified by direct minimisation

An alloy of two metals stands in water at a known pH and electrode potential. Each metal may stay metallic, dissolve or form an oxide, and the two may also share a phase, such as an intermetallic or a mixed oxide. Laying one single-metal diagram over the other cannot show a shared phase, because neither diagram contains it. What is needed is the assemblage of lowest free energy at the given metal ratio, for every pH and potential in a window, with boundaries that do not depend on a plotting grid.

## Model and free energies

Let there be \(K\) metals and \(S\) species. Species \(i\) contains metal atoms given by the vector \(a_i\), together with \(O_i\) oxygen atoms, \(H_i\) hydrogen atoms and charge \(z_i\) in units of \(e\). It forms by

\[
\text{metals}+O_i\,\mathrm{H_2O}\rightarrow \text{species }i+m_i\,\mathrm{H^+}+n_i\,e^- .
\]

Hydrogen balance requires \(2O_i=H_i+m_i\), and charge balance requires \(0=z_i+m_i-n_i\). Hence

\[
m_i=2O_i-H_i,\qquad n_i=m_i+z_i .
\]

Let \(\Delta G_i\) be the free energy of this reaction at unit activities, pH 0 and potential \(E=0\) against the standard hydrogen electrode. Three changes of condition shift it. A species at activity \(\alpha_i\) adds \(kT\ln\alpha_i\). Each released proton adds \(kT\ln\alpha_{\mathrm{H^+}}=-s\,\mathrm{pH}\), with \(s=kT\ln 10\). Each released electron enters an electrode where its energy is \(-eE\). Therefore

\[
\varphi_i=\Delta G_i+kT\ln\alpha_i-m_i s\,\mathrm{pH}-n_i eE .
\]

Water has unit activity, solids are pure, and temperature is fixed. Every dissolved species has an activity fixed in advance; this makes \(\varphi_i\) affine in \(u=(\mathrm{pH},E)\). The convention does not tie the amount of an ion to its activity through a volume of water, so the diagram shows thresholds for dissolution to a chosen level, not the contents of a closed vessel.

For one mole of metal atoms in proportions \(x\), the equilibrium free energy per atom is

\[
\Phi(u)=\min_{N}\sum_i N_i\varphi_i(u),\qquad \sum_iN_ia_i=x,\quad N_i\ge0. \tag{1}
\]

This linear programme over amounts is what direct minimisation means here.

## Why K species are enough

The feasible set of (1) is bounded, since every \(a_i\) is non-negative and non-zero, so a minimum exists. Suppose a minimiser uses species whose vectors \(a_i\) are linearly dependent. Then there is a non-zero \(v\), supported on those species, with \(\sum_i v_ia_i=0\). Both \(N+\tau v\) and \(N-\tau v\) are feasible for small \(\tau\), so \(\sum_i v_i\varphi_i\) must vanish; otherwise one of them would have lower energy. Because the \(a_i\) are non-negative, \(v\) has entries of both signs. Increasing \(\tau\) therefore brings some amount to zero at unchanged energy. Repeating this leaves linearly independent vectors, hence at most \(K\) species.

Assume for now that \(x\) is generic: no set of fewer than \(K\) species can hold it. Each candidate assemblage \(k\) then has \(K\) strictly positive amounts \(N^{(k)}\), found from a \(K\times K\) linear system, and

\[
g_k(u)=\sum_{i\in k}N_i^{(k)}\varphi_i(u),\qquad \Phi(u)=\min_k g_k(u). \tag{2}
\]

The amounts do not depend on \(u\), so each \(g_k\) is affine. The diagram is the lower envelope of these planes.

## The half-space scheme

Add a height \(t\) and impose \(t\le g_k(u)\) for all \(k\), the four sides of the window, and a floor \(t\ge t_0\). The upper faces of this polytope project onto the stability domains.

The floor must not cut the upper surface. As a minimum of affine functions, \(\Phi\) is concave, so its smallest value over the window occurs at a window corner. Taking \(t_0\) 5 eV below the smallest corner value is safe. The intersection routine also needs a strictly interior point: the window centre, 1 eV below \(\Phi\) there, is at least 4 eV above the floor.

```
for each set k of K species:
    skip k if its composition matrix is singular
    solve for amounts N; skip k unless all N > 0
    store plane g_k = sum N_i phi_i
intersect t <= g_k with window and floor
keep corners with t = min_k g_k; merge duplicates
for each plane k:
    P_k = corners where g_k equals the envelope
    order P_k by angle; drop it if its area is zero
    record its edges and their owners
for each corner of each P_k:
    solve programme (1); require Phi = g_k
require sum of areas = window area
```

## A finite certificate for the whole diagram

Sampling (1) on a grid could miss a narrow domain. Concavity gives a stronger check. Let \(P_k\) have corners \(u_c\), and write a point inside it as \(u=\sum_c\lambda_cu_c\), with \(\lambda_c\ge0\) and \(\sum_c\lambda_c=1\). If direct minimisation gives \(\Phi(u_c)=g_k(u_c)\) at every corner, then

\[
\Phi(u)\ \ge\ \sum_c\lambda_c\Phi(u_c)=\sum_c\lambda_cg_k(u_c)=g_k(u).
\]

The last equality holds because \(g_k\) is affine. Assemblage \(k\) is feasible, so also \(\Phi(u)\le g_k(u)\). The two are equal throughout \(P_k\). Distinct planes agree at most on a line, so the domains do not overlap, and if their areas add up to that of the window, no domain is missing. A finite number of linear programmes thus certifies a continuum of points, up to rounding.

If the corner values agree only within \(\varepsilon\), the same argument gives \(g_k-\varepsilon\le\Phi\le g_k\). This bounds energy, not position. A boundary between planes \(k\) and \(l\) can move by about \(\varepsilon/|\nabla(g_k-g_l)|\), which is large when the planes are nearly parallel. Boundary positions therefore deserve their own check, with (1) solved on both sides.

## Chemical potentials and boundaries

Let \(\mu\) be a vector of metal chemical potentials with \(a_i\cdot\mu\le\varphi_i\) for every species. For any feasible amounts,

\[
\mu\cdot x=\sum_iN_i\,a_i\cdot\mu\le\sum_iN_i\varphi_i .
\]

Equality requires the reduced cost \(r_i=\varphi_i-a_i\cdot\mu\) to vanish for every species present. Linear programming duality guarantees that such a \(\mu\) exists at the optimum. Inside a domain it follows from the \(K\) equations \(a_i\cdot\mu=\varphi_i\), \(i\in k\), and the domain is the region where all other \(r_i\) are non-negative.

These conditions do not contain \(x\). The composition decides only which assemblages have positive amounts. The diagram therefore stays fixed while \(x\) varies without crossing a composition at which that list changes; only the phase amounts vary.

Each additional species with \(r_i=0\) imposes one equation on the two variables pH and \(E\). Generically \(K+1\) species coexist on a boundary and \(K+2\) at a vertex. On a boundary, the \(K+1\) composition vectors have one independent relation \(\sum_iv_ia_i=0\), so the feasible amounts form a line segment. At each end one species vanishes. Crossing the boundary therefore replaces one species by another, and the boundary is

\[
\sum_iv_i\varphi_i(u)=0, \tag{3}
\]

the Nernst condition for the reaction with coefficients \(v_i\).

## Three or four domains at a vertex

For \(K=2\), four species coexist at a generic vertex. Their amounts obey two equations, so the feasible amounts form a polygon. Its corners are pairs of species whose compositions lie on opposite sides of \(x\). With \(p\) species poorer in the first metal than \(x\) and \(q=4-p\) richer, there are \(pq\) such pairs.

A small move in pH and \(E\) adds a linear function of the amounts to the energy, and this selects a corner of the polygon. The directions that select a given corner form a cone of non-zero opening, and the cones together fill the plane. If the two independent reactions among the four species have non-parallel boundary lines, every direction of this function is reached by some move in pH and \(E\). Hence \(pq\) domains meet: three for \(p=1\) or \(3\), four for \(p=2\).

Four-domain points survive small changes of the data. Code that records only three planes per corner takes this corner away from the fourth domain. Code that perturbs the planes independently to enforce three splits the point into two and creates a false short boundary. Reading off all planes active at a merged corner avoids this.

## Worked example

Metals A and B, in the ratio 0.4 : 0.6, have eleven species with round model energies. The labels are those of the numerical output, where A2+ is the divalent ion. Dissolved activities are \(10^{-6}\) and \(T=298.15\) K, so \(s=0.05916\) eV and \(kT\ln\alpha=-0.3550\) eV. The window is pH 0 to 14 and \(-1.6\) to \(1.4\) V. Of the 55 pairs of species, 30 can hold the composition, and 15 of these own a domain.

At pH 7 and \(E=0\) the stable pair is A2+ with AB2O4. If their amounts are \(N_1\) and \(N_2\), B balance gives \(2N_2=0.6\), so \(N_2=0.3\), and A balance gives \(N_1=0.4-0.3=0.1\). The energies are

\[
\varphi_{\mathrm{A2+}}=-1.0000-0.3550=-1.3550\ \mathrm{eV},
\]
\[
\varphi_{\mathrm{AB2O4}}=-4.0000-8(0.059159)(7)=-7.3129\ \mathrm{eV}.
\]

Thus \(\Phi=0.1(-1.3550)+0.3(-7.3129)=-2.3294\) eV. The chemical potentials are \(\mu_A=-1.3550\) eV and \(\mu_B=(-7.3129+1.3550)/2=-2.9790\) eV. As a check on one rival, B2O3 has \(\varphi=-3.3000-6(0.05916)(7)=-5.7847\) eV, while \(2\mu_B=-5.9580\) eV. Its reduced cost is \(+0.173\) eV, so it is absent.

For a boundary, take A + B2O3 → AB2O4, with water, protons and electrons already included in \(\varphi\). Equation (3) reads

\[
-4.00-8s\,\mathrm{pH}-8eE=-3.30-6s\,\mathrm{pH}-6eE .
\]

Collecting terms gives \(2eE=-0.70-2s\,\mathrm{pH}\), or \(E=-0.35-0.05916\,\mathrm{pH}\) in volts. At pH 6.381 this is \(-0.7275\) V, the vertex where B2+ joins the three solids. Every boundary on which all three coexisting species are neutral solids has this slope: \(z_i=0\) gives \(n_i=m_i\), so the energies depend only on \(eE+s\,\mathrm{pH}\). Such boundaries are parallel, so an interior vertex on one of them needs an ion. Where an ion takes part in the reaction, the slope can differ even though one solid replaces another. Beside A2+, B2O3 gives way to AB2O4 by A2+ + B2O3 → AB2O4, which exchanges no electrons, so that boundary is vertical, at pH 5.536.

Four of the twelve interior vertices join four domains. At pH 8.916 and 0.4859 V the species are A2+, AO, BO4(2-) and AB2O4. The first two are richer in A than 0.4 and the last two poorer, so \(pq=4\). The boundary between A2+ and AO is vertical and passes straight through. The boundary between AB2O4 and BO4(2-) bends, because the accompanying A species changes. With A2+, equation (3) is

\[
-4.000-8s\,\mathrm{pH}-8eE=-1.355-2eE+2(2.245-8s\,\mathrm{pH}-6eE),
\]

where \(2.245=2.600-0.355\). The right side is \(3.135-16s\,\mathrm{pH}-14eE\), so \(6eE=7.135-8s\,\mathrm{pH}\), with slope \(-\tfrac43s/e=-0.0789\) V per pH unit. With AO, the right side is \(-0.300-2s\,\mathrm{pH}-2eE\) plus twice the same bracket, which gives \(6eE=8.190-10s\,\mathrm{pH}\) and slope \(-\tfrac53s/e=-0.0986\) V per pH unit. Both lines give 0.486 V at pH 8.916.

Domains containing AB or AB2O4 cover 45.9 % of the window. An overlay of single-metal diagrams would name the wrong phases there. The figure belongs to this model and this window.

Since AB2O4 has an A fraction of 1/3 and AB of 1/2, the list of feasible pairs is constant for A fractions strictly between these values. By the argument above, the same boundaries hold over that whole range.

## What the numerical checks establish

The domain areas add up to the window area, and the map satisfies Euler's relation, \(28-42+15=1\). At domain corners the largest difference between direct minimisation and the planes is \(1.8\times10^{-15}\) eV, which is rounding error. The same holds at 200 random points.

Each of the 26 inner boundaries was also tested at three places, on both sides, giving 156 minimisations. The step was \(10^{-4}\) of the window, at most 0.0014 in pH and 0.0003 V in potential. Every one returned the expected pair. At each boundary midpoint three species had zero reduced cost, and at each interior vertex four did, with \(pq\) domains meeting.

## When the dissolved total is fixed

Giving each ion its own fixed activity counts a shared element twice where two ions are equally stable: at such a point above, both have activity \(10^{-6}\), and the total is \(2\times10^{-6}\). Suppose instead that \(N_s\) ions, each with one atom of the element and none of the other metals, share a fixed total in an ideal solution. Let \(f_i\) be their fractions and \(\varphi_i\) their energies evaluated at the full total. Minimise

\[
F=\sum_if_i(\varphi_i+kT\ln f_i),\qquad \sum_if_i=1 .
\]

With a multiplier \(\lambda\), stationarity gives \(\varphi_i+kT\ln f_i+kT=\lambda\). Hence \(f_i=e^{-\varphi_i/kT}/Z\), where \(Z=\sum_je^{-\varphi_j/kT}\). Then \(\varphi_i+kT\ln f_i=-kT\ln Z\) for every ion, and \(F=-kT\ln Z\). Since \(Z\) lies between its largest term and \(N_s\) times that term,

\[
\varphi_{\min}-kT\ln N_s\le F\le\varphi_{\min}. \tag{4}
\]

The envelope is recovered when one ion dominates. The lower bound is reached when all are equally stable.

At \(-0.4000\) V the ions B2+ and B3+ have equal energy. Minimising over their fractions numerically gives equal shares and a lowering of 17.8 meV, which is \(kT\ln2\). Per B atom, the energy of B2O3 falls by \(3s=0.1775\) eV per pH unit, while that of these ions does not depend on pH. The oxide boundary therefore moves up by \(0.0178/0.1775=0.100\), from pH 4.536 to 4.636. This is \(\log_{10}(2)/3\). A line between two ions then marks equal concentrations rather than a change of phase, and solid boundaries near its end become curved. Programme (1) can still be used at each point if the ions sharing a total are replaced by one pooled species of energy \(-kT\ln Z\), because the minimisation over their fractions is already done. This needs all pooled ions to have the same metal content; if one also carries another metal, the fractions depend on that metal's chemical potential and the pool has no fixed composition. That energy is not affine in pH and \(E\), however, so the envelope of planes and its corner certificate no longer apply.

## Cost, stability and failure modes

There are at most \(\binom{S}{K}\) candidate planes, a number that grows quickly with \(K\) when \(S\) is much larger than \(K\). For \(M\) planes, a three-dimensional intersection can be done in \(O(M\log M)\) operations and has \(O(M)\) corners. Comparing every corner with every plane, as in the pseudocode, costs up to \(O(M^2)\).

The certificate suggests a way to avoid the enumeration, which was not run in the example. Start with a few planes, build their envelope, and solve (1) at its corners. Wherever \(\Phi\) is lower than the envelope, add the plane of the assemblage returned. Each such plane is new and their number is finite, so the process ends, and it ends with every corner certified.

The main hazards are these.

- **Special compositions.** At a ratio of 1 : 1, AB alone holds the metals. Every pair containing AB then has a zero amount, and the strict filter \(N>0\) discards it, so the plane of AB is lost. Feasible sets of fewer than \(K\) species must be added, each once. Without them, direct minimisation falls below the planes wherever AB alone is stable. Keeping all the pairs instead produces coincident planes, one for each partner of AB, and counts the same area once for each.
- **Tolerances.** Corners were merged within \(10^{-6}\) in pH and volts, planes counted as active within \(10^{-7}\) eV, and domains with an area below \(10^{-8}\) (pH times volts) were dropped. A real domain below the merging distance or the area limit would be lost. Nearly parallel planes call for tighter energy tolerances.
- **Degenerate data.** Round energies can make five species coexist at a point. The envelope remains correct, but fewer than \(pq\) domains may meet there.
- **Physical scope.** The diagram gives equilibrium among the listed species only. If a species that would be stable somewhere in the window is missing, the diagram is consistent but wrong, which no check here can detect. Water is taken as present throughout, although it can itself be reduced or oxidised within the window, and slow reactions may keep an unstable phase in place.

## Table of computed values

```
T=298.15 K; kT=0.025693 eV; kT ln10/e=0.059159 V
ion activity=1e-06; A:B=0.4:0.6
window: pH 0.0 to 14.0; E -1.6 to 1.4 V
SPECIES: formation energy/eV, H+ released, e- released
A          0.00  0  0
A2+       -1.00  0  2
AO        -0.30  2  2
HAO2-      0.80  3  2
B          0.00  0  0
B2+       -1.70  0  2
B3+       -2.10  0  3
B2O3      -3.30  6  6
BO4(2-)    2.60  8  6
AB        -0.20  0  0
AB2O4     -4.00  8  8
candidate assemblages=30; domains=15
DOMAIN: amounts per metal atom; const/eV, pH/eV, E/(eV/V); area/%
A+B2+: 0.400,0.600; -1.2330,0.0000,-1.20; 4.04
A+B2O3: 0.400,0.300; -0.9900,-0.1065,-1.80; 2.24
A+AB2O4: 0.100,0.300; -1.2000,-0.1420,-2.40; 3.13
A2++B2+: 0.400,0.600; -1.7750,0.0000,-2.00; 3.50
A2++B3+: 0.400,0.600; -2.0150,0.0000,-2.60; 17.16
A2++B2O3: 0.400,0.300; -1.5320,-0.1065,-2.60; 3.07
A2++BO4(2-): 0.400,0.600; 0.8050,-0.2840,-4.40; 9.98
A2++AB2O4: 0.100,0.300; -1.3355,-0.1420,-2.60; 10.39
AO+BO4(2-): 0.400,0.600; 1.2270,-0.3313,-4.40; 9.59
AO+AB2O4: 0.100,0.300; -1.2300,-0.1538,-2.60; 9.55
HAO2-+BO4(2-): 0.400,0.600; 1.5250,-0.3550,-4.40; 4.53
HAO2-+AB2O4: 0.100,0.300; -1.1555,-0.1597,-2.60; 3.36
B+AB: 0.200,0.400; -0.0800,0.0000,0.00; 16.61
B2++AB: 0.200,0.400; -0.4910,0.0000,-0.40; 1.85
B2O3+AB: 0.100,0.400; -0.4100,-0.0355,-0.60; 0.99
INTERIOR VERTEX: pH, E/V, species, domains meeting
4.536 0.8512 A2+,B3+,B2O3,BO4(2-) 3
4.536 -0.4000 A2+,B2+,B3+,B2O3 3
5.536 -0.5775 A2+,B2+,B2O3,AB2O4 3
5.536 0.7526 A2+,B2O3,BO4(2-),AB2O4 3
5.958 -0.6775 A,A2+,B2+,AB2O4 4
6.381 -0.7275 A,B2+,B2O3,AB2O4 3
7.508 -0.9275 A,B2+,B2O3,AB 4
8.071 -1.0275 B,B2+,B2O3,AB 3
8.916 -0.6775 A,A2+,AO,AB2O4 3
8.916 0.4859 A2+,AO,BO4(2-),AB2O4 4
12.594 0.1233 AO,HAO2-,BO4(2-),AB2O4 4
12.594 -0.8950 A,AO,HAO2-,AB2O4 3
pH 7, E 0 V: A2+=0.100, AB2O4=0.300; Phi=-2.32937 eV
there mu_A=-1.35496 eV, mu_B=-2.97898 eV
area wrong in single-metal overlay=45.88 %
map: V=28, edges=42, inner edges=26
side checks=156; step=1e-04 of window
step at most 0.0014 pH, 0.0003 V
max corner error=1.8e-15 eV
200 random points: max error=1.8e-15 eV
fixed total: B2+ share=0.500, lowering=17.81 meV
oxide boundary pH 4.536 to 4.636, shift=0.1003
```
